# Why Unresolved Infrared Lines Make Absorbance Nonlinear in Precursor Concentration: verification in Python

```python
"""Result under test: if light at every photon energy obeys exp(-N*sigma), the
band-averaged transmittance T = sum(weight*exp(-N*sigma)) gives an apparent
absorbance A = -ln T whose slope is the mean of sigma over transmitted light and
whose curvature is minus its variance. A is therefore concave in N for
non-negative weights.
Symbols: N column density (1/angstrom^2), sigma cross section (angstrom^2),
S line area (angstrom^2 eV), gamma Lorentz half width at half maximum (eV),
band full width of a rectangular passband (eV), depth = N*sigma.
The model parameters are round values in the rough regime of ammonia in nitrogen.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import ive, logsumexp, voigt_profile

temperature = 300.0          # K
total_pressure = 100.0       # Torr
path = 1.0e9                 # angstrom
photon = 0.118               # eV
gamma = 1.5e-6               # eV
S = 5.0e-7                   # angstrom^2 eV
band = 1.0e-4                # eV
mass = 17.031                # atomic mass units, ammonia
nodes, node_weights = np.polynomial.legendre.leggauss(600)


def column(pressure, temp=temperature):
    density = pressure * const.torr / (const.k * temp)   # 1/m^3
    return density * 1e-30 * path


def lorentz(detuning, area=S, width=gamma):
    return area * width / (np.pi * (detuning**2 + width**2))


def half_grid(limit, width):
    """Quadrature from 0 to limit, dense near the line centre."""
    top = np.arcsinh(limit / width)
    u = 0.5 * top * (nodes + 1)
    return width * np.sinh(u), 0.5 * top * node_weights * width * np.cosh(u)


def absorbance_from(depth, weight):
    """-ln of the averaged transmittance, accurate for thin and thick gas."""
    absorbed = np.sum(weight * -np.expm1(-depth))
    if absorbed < 0.5:
        return -np.log1p(-absorbed)
    return -logsumexp(-depth, b=weight)


def absorbance(N, area=S, width=gamma, passband=band):
    detuning, step = half_grid(passband / 2, width)
    return absorbance_from(N * lorentz(detuning, area, width), 2 * step / passband)


def mean_sigma(area=S, width=gamma, passband=band):
    return 2 * area / (np.pi * passband) * np.arctan(passband / (2 * width))


def linearity(N, area=S, width=gamma, passband=band):
    return absorbance(N, area, width, passband) / (N * mean_sigma(area, width, passband))


def equivalent_width(N):
    x = N * S / (2 * np.pi * gamma)
    return 2 * np.pi * gamma * x * (ive(0, x) + ive(1, x))


def equivalent_width_numeric(N):
    detuning, step = half_grid(1e7 * gamma, gamma)
    return 2 * np.sum(step * -np.expm1(-N * lorentz(detuning)))


def exponent(function, N):
    h = 1e-3
    return np.log(function(N * (1 + h)) / function(N * (1 - h))) / np.log((1 + h) / (1 - h))


sigma_peak = S / (np.pi * gamma)
N_one = column(1.0)
N_ten = column(10.0)

# Slope and curvature for three unequal lines seen through a triangular slit.
fine = np.linspace(-band, band, 20001)
slit = 1 - np.abs(fine) / band
slit /= slit.sum()
three_lines = (lorentz(fine + 4e-5, 0.6 * S) + lorentz(fine - 5e-6)
               + lorentz(fine - 3e-5, 0.3 * S, 2 * gamma))
for N in (column(0.1), N_one, N_ten):
    h = 0.01 * N
    low, mid, high = [absorbance_from(n * three_lines, slit) for n in (N - h, N, N + h)]
    transmitted = slit * np.exp(-N * three_lines)
    transmitted /= transmitted.sum()
    tilted_mean = np.sum(transmitted * three_lines)
    tilted_variance = np.sum(transmitted * (three_lines - tilted_mean)**2)
    assert np.isclose((high - low) / (2 * h), tilted_mean, rtol=1e-3)
    assert np.isclose((high - 2 * mid + low) / h**2, -tilted_variance, rtol=1e-3)
    assert mid < N * np.sum(slit * three_lines)

# Weak-absorption slope and first departure from it.
N_tiny = 1e-6 / sigma_peak
assert np.isclose(absorbance(N_tiny) / N_tiny, mean_sigma(), rtol=1e-5)
N_small = 0.004 / sigma_peak
shortfall = 1 - linearity(N_small)
shortfall_law = 0.004 / 4 * (1 - 2 * np.pi * gamma / band)
# The law keeps the term 2*pi*gamma/band but drops a smaller one of the same order,
# 4*gamma/(pi*band).
assert abs(shortfall / shortfall_law - 1) < 4 * gamma / band

# Equivalent width from its definition, and its two limits.
for peak_depth in (0.01, 1.0, 10.0, 400.0):
    N = peak_depth / sigma_peak
    assert np.isclose(equivalent_width_numeric(N), equivalent_width(N), rtol=1e-5)
N_thin = 1e-4 / sigma_peak
assert np.isclose(equivalent_width_numeric(N_thin), N_thin * S, rtol=1e-4)
N_thick = 400 / sigma_peak
assert np.isclose(equivalent_width_numeric(N_thick), 2 * np.sqrt(N_thick * S * gamma), rtol=1e-3)
thick_exponent = exponent(equivalent_width_numeric, N_thick)
assert abs(thick_exponent - 0.5) < 2e-3

# Finite passband with the line wings outside it removed.
# The wing term keeps only the first order in the optical depth at the band edge.
wing = 4 * N_ten * S * gamma / (np.pi * band)
closed_form = -np.log(1 - (equivalent_width(N_ten) - wing) / band)
assert np.isclose(closed_form, absorbance(N_ten), rtol=2e-3)

# Extreme column: the slope tends to the smallest cross section in the band.
sigma_edge = lorentz(band / 2)
N_extreme = 300 / sigma_edge
h = 0.01 * N_extreme
edge_slope = (absorbance(N_extreme + h) - absorbance(N_extreme - h)) / (2 * h)
assert abs(edge_slope / sigma_edge - 1) < 0.01

# Resolving the line restores linearity; broadening it brings A closer to the linear prediction.
band_ratios = (0.02, 1.0, 10.0, band / gamma)
band_linearity = [linearity(N_ten, passband=r * gamma) for r in band_ratios]
assert band_linearity[0] > 0.999 and np.all(np.diff(band_linearity) < 0)
broad_linearity = linearity(N_one, width=5 * gamma)
assert broad_linearity > linearity(N_one) + 0.1

# A line in the first negative lobe of an unapodized sinc response.
wide = np.linspace(-1e-3, 1e-3, 400001)
sinc_weight = np.sinc((wide - 1.43 * band) / band) / band * (wide[1] - wide[0])
lobe = [-np.log1p(-np.sum(sinc_weight * -np.expm1(-column(p) * lorentz(wide))))
        for p in (0.5, 1.0, 1.5)]
lobe_second_difference = lobe[0] - 2 * lobe[1] + lobe[2]
assert lobe[1] < 0 and lobe_second_difference > 0

# Effects left out of the model.
def percent(new, old):
    return 100 * (new / old - 1)


kT = const.k * temperature / const.e
rest_energy = mass * const.atomic_mass * const.c**2 / const.e
doppler_sigma = photon * np.sqrt(kT / rest_energy)
doppler_half_width = doppler_sigma * np.sqrt(2 * np.log(2))
detuning, step = half_grid(band / 2, gamma)
voigt = S * voigt_profile(detuning, doppler_sigma, gamma)
self_ratio = 4.0             # self-broadening / carrier broadening, rough
stray = 0.01
source_temperature = 1200.0  # K
hot = 350.0                  # K
lower_level = 0.02           # eV
ratio_T = hot / temperature
# Rigid nonlinear rotor, unchanged vibrational population, hard-sphere collisions.
hot_area = S * ratio_T**-1.5 * np.exp(lower_level / kT * (1 - 1 / ratio_T))
hot_A = absorbance(column(1.0, hot), hot_area, gamma / np.sqrt(ratio_T))
emission_ratio = np.expm1(photon * const.e / (const.k * source_temperature)) / np.expm1(photon / kT)
centres = (np.arange(20000) + 0.5) / 20000 * band - band / 2
pair = lorentz(centres - 2e-5) + lorentz(centres + 2e-5)
uniform = np.full(centres.size, 1 / centres.size)
pair_linearity = absorbance_from(N_ten * pair, uniform) / (N_ten * np.sum(uniform * pair))
limit_pressure = brentq(lambda p: linearity(column(p)) - 0.95, 1e-4, 1.0)

print(f"temperature {temperature:.0f} K; total pressure {total_pressure:.0f} Torr")
print(f"path {path:.1e} angstrom; photon energy {photon:.3f} eV")
print(f"Lorentz half width gamma {gamma:.2e} eV; passband {band:.2e} eV")
print(f"line area S {S:.2e} angstrom^2 eV; mass {mass:.3f} u")
print(f"passband/gamma {band/gamma:.1f}")
print(f"peak cross section {sigma_peak:.4f} angstrom^2")
print(f"band-mean cross section {mean_sigma():.6f} angstrom^2")
print(f"band-edge cross section {sigma_edge:.3e} angstrom^2")
print("absorbances are natural-log and dimensionless")
for p in (0.01, 0.1, 1.0, 10.0):
    N = column(p)
    A = absorbance(N)
    print(f"true pressure {p:g} Torr: column {N:.4g} angstrom^-2, peak depth {N*sigma_peak:.4g}")
    print(f"  apparent A {A:.5f}, linear prediction {N*mean_sigma():.5f}, ratio {linearity(N):.4f}")
    print(f"  pressure from linear calibration {p*linearity(N):.4g} Torr, exponent {exponent(absorbance, N):.3f}")
print(f"5% shortfall reached at {limit_pressure:.4f} Torr")
print(f"  there: apparent A {absorbance(column(limit_pressure)):.5f}, peak depth {column(limit_pressure)*sigma_peak:.4f}")
print(f"small-depth test, peak depth 0.004: shortfall {shortfall:.3e}, law {shortfall_law:.3e}")
print(f"equivalent width at 1 Torr {equivalent_width(N_one):.3e} eV")
print(f"equivalent width at 10 Torr {equivalent_width(N_ten):.3e} eV")
print(f"square-root limit at 10 Torr {2*np.sqrt(N_ten*S*gamma):.3e} eV")
print(f"wing outside passband at 10 Torr {wing:.3e} eV")
print(f"closed-form A at 10 Torr {closed_form:.5f}")
print(f"equivalent-width exponent at peak depth 400: {thick_exponent:.4f}")
print(f"extreme-column slope / band-edge cross section {edge_slope/sigma_edge:.4f}")
for r, value in zip(band_ratios, band_linearity):
    print(f"passband/gamma {r:.2f}: A/linear prediction at 10 Torr {value:.4f}")
print(f"gamma five times larger, 1 Torr: A/linear prediction {broad_linearity:.4f}")
print(f"sinc negative lobe at 1 Torr: A {lobe[1]:.5f}")
print(f"  second difference, 0.5 Torr steps: {lobe_second_difference:.3e}")
print(f"Doppler half width {doppler_half_width:.3e} eV")
for p in (1.0, 10.0):
    N = column(p)
    A = absorbance(N)
    doppler_A = absorbance_from(N * voigt, 2 * step / band)
    self_width = gamma * (1 + (self_ratio - 1) * p / total_pressure)
    self_A = absorbance(N, width=self_width)
    stray_A = -np.log((1 - stray) * np.exp(-A) + stray)
    print(f"change of A at {p:g} Torr: Doppler {percent(doppler_A, A):+.2f}%, "
          f"self-broadening {percent(self_A, A):+.2f}%, stray light {percent(stray_A, A):+.2f}%")
print(f"inputs: self/carrier broadening {self_ratio:.1f}, stray fraction {stray:.2f}")
print(f"two lines of area S each, 4e-5 eV apart, 10 Torr: A/linear prediction {pair_linearity:.4f}")
print(f"black-body radiance at gas temperature / at source temperature {emission_ratio:.4f}, source at {source_temperature:.0f} K")
print(f"stimulated-emission factor exp(-E/kT) {np.exp(-photon/kT):.4f}")
print(f"change of A at 1 Torr on heating to {hot:.0f} K: {percent(hot_A, absorbance(N_one)):+.2f}%")
print(f"  lower-level energy used {lower_level:.3f} eV")
print("verified")
```

Running it gives:

```
temperature 300 K; total pressure 100 Torr
path 1.0e+09 angstrom; photon energy 0.118 eV
Lorentz half width gamma 1.50e-06 eV; passband 1.00e-04 eV
line area S 5.00e-07 angstrom^2 eV; mass 17.031 u
passband/gamma 66.7
peak cross section 0.1061 angstrom^2
band-mean cross section 0.004905 angstrom^2
band-edge cross section 9.541e-05 angstrom^2
absorbances are natural-log and dimensionless
true pressure 0.01 Torr: column 0.3219 angstrom^-2, peak depth 0.03415
  apparent A 0.00157, linear prediction 0.00158, ratio 0.9921
  pressure from linear calibration 0.009921 Torr, exponent 0.992
true pressure 0.1 Torr: column 3.219 angstrom^-2, peak depth 0.3415
  apparent A 0.01463, linear prediction 0.01579, ratio 0.9266
  pressure from linear calibration 0.09266 Torr, exponent 0.927
true pressure 1 Torr: column 32.19 angstrom^-2, peak depth 3.415
  apparent A 0.09074, linear prediction 0.15787, ratio 0.5748
  pressure from linear calibration 0.5748 Torr, exponent 0.622
true pressure 10 Torr: column 321.9 angstrom^-2, peak depth 34.15
  apparent A 0.32556, linear prediction 1.57869, ratio 0.2062
  pressure from linear calibration 2.062 Torr, exponent 0.537
5% shortfall reached at 0.0665 Torr
  there: apparent A 0.00997, peak depth 0.2270
small-depth test, peak depth 0.004: shortfall 9.262e-04, law 9.058e-04
equivalent width at 1 Torr 8.982e-06 eV
equivalent width at 10 Torr 3.084e-05 eV
square-root limit at 10 Torr 3.107e-05 eV
wing outside passband at 10 Torr 3.074e-06 eV
closed-form A at 10 Torr 0.32533
equivalent-width exponent at peak depth 400: 0.5006
extreme-column slope / band-edge cross section 1.0033
passband/gamma 0.02: A/linear prediction at 10 Torr 1.0000
passband/gamma 1.00: A/linear prediction at 10 Torr 0.9370
passband/gamma 10.00: A/linear prediction at 10 Torr 0.3031
passband/gamma 66.67: A/linear prediction at 10 Torr 0.2062
gamma five times larger, 1 Torr: A/linear prediction 0.8957
sinc negative lobe at 1 Torr: A -0.01732
  second difference, 0.5 Torr steps: 1.936e-03
Doppler half width 1.774e-07 eV
change of A at 1 Torr: Doppler +0.13%, self-broadening +1.14%, stray light -1.05%
change of A at 10 Torr: Doppler +0.03%, self-broadening +14.52%, stray light -1.18%
inputs: self/carrier broadening 4.0, stray fraction 0.01
two lines of area S each, 4e-5 eV apart, 10 Torr: A/linear prediction 0.2324
black-body radiance at gas temperature / at source temperature 0.0224, source at 1200 K
stimulated-emission factor exp(-E/kT) 0.0104
change of A at 1 Torr on heating to 350 K: -18.41%
  lower-level energy used 0.020 eV
verified
```
